# Coupled plasmon and longitudinal-optical phonon modes in n-type GaAs

## Problem

GaAs is a polar crystal. Its ions carry charge, so a longitudinal-optical (LO) vibration produces a macroscopic electric field. In n-type material the conduction electrons respond to the same field and can oscillate themselves as a plasmon.

Find the frequencies of the long-wavelength longitudinal modes as functions of the electron density $n$. To which frequency does the lower branch tend when $n$ becomes large? Evaluate both modes at $n=10^{18}\ \mathrm{cm^{-3}}$.

Use these rounded model values, of roughly the size suited to GaAs: transverse-optical (TO) phonon energy $\hbar\omega_{TO}=33$ meV, high-frequency dielectric constant $\varepsilon_\infty=11$, static dielectric constant of the undoped crystal $\varepsilon_0=13$, and band mass $m^*=0.07\,m$. The constant $\varepsilon_\infty$ describes the bound electrons alone; $\varepsilon_0$ includes the ions as well.

Units are Gaussian. The conduction band is isotropic and parabolic, damping is neglected, and the wave vector $q$ is small enough for the electrons' own velocities not to matter. The squared frequencies are abbreviated as

$$T=\omega_{TO}^2,\qquad L=\omega_{LO}^2,\qquad P=\omega_p^2=\frac{4\pi ne^2}{\varepsilon_\infty m^*},\qquad x=\omega^2 .$$

## A tempting solution

Without coupling there are two modes: the phonon, with $x=L$, and the plasmon, with $x=P$. Two coupled oscillators obey

$$(L-x)(P-x)=g^2 ,$$

where $g$ measures the coupling. Both oscillators live in the same crystal, so take $g$ to be a constant. For large $n$ the plasmon lies far above the phonon. On the lower branch $x$ stays below $L$, so

$$L-x=\frac{g^2}{P-x}\longrightarrow 0 .$$

The coupling appears to matter only near the crossing $P=L$. Far above it, the lower mode would again be the ordinary LO phonon, with frequency $\omega_{LO}$.

## Where it fails

The opposite limit exposes a fault. The product of the two roots of the assumed equation is $LP-g^2$. For small $n$ this is negative, so one root has $\omega^2<0$: adding a few electrons would make the crystal unstable. The form of the equation is sound, but a constant $g$ is not. The coupling has to be derived.

**Equations of motion.** Let there be $N$ ion pairs per unit volume, with reduced mass $M$, effective charge $Ze>0$ and relative displacement $w$. The conduction electrons have displacement $u$ and charge $-e$; fixed donors neutralize their mean charge. In a field $E$ along the wave vector,

$$M\ddot w=-MTw+ZeE,\qquad m^*\ddot u=-eE .$$

The short-range restoring force contains $T$, not $L$, for the following reason. A transverse vibration with $q\gg\omega/c$ has practically no macroscopic field, so its frequency measures the restoring force at $E=0$.

**The field.** No external charge is present, hence $\nabla\cdot\mathbf D=0$. For a longitudinal wave this means $qD=0$, and therefore $D=0$. Counting the conduction electrons as part of the polarization,

$$0=\varepsilon_\infty E+4\pi(NZew-neu),\qquad
E=-\frac{4\pi}{\varepsilon_\infty}(NZew-neu).$$

**The undoped crystal.** With $n=0$, inserting this field into the ion equation gives

$$\ddot w=-(T+\Omega^2)w,\qquad \Omega^2=\frac{4\pi NZ^2e^2}{\varepsilon_\infty M}.$$

Thus $L=T+\Omega^2$: the ions' own field stiffens the longitudinal vibration. To express $\Omega$ through known quantities, apply a static field. Then $w=ZeE/(MT)$, and

$$\varepsilon_0=\varepsilon_\infty+\frac{4\pi NZ^2e^2}{MT}
=\varepsilon_\infty\left(1+\frac{\Omega^2}{T}\right)
=\varepsilon_\infty\frac{L}{T}.$$

So $L=T\varepsilon_0/\varepsilon_\infty$, which gives $\hbar\omega_{LO}=33\sqrt{13/11}=35.9$ meV.

**The coupling.** Use the scaled displacements $a=\sqrt{NM}\,w$ and $b=\sqrt{nm^*}\,u$. The two polarizations become

$$NZew=\sqrt{\frac{\varepsilon_\infty}{4\pi}}\,\Omega a,\qquad
neu=\sqrt{\frac{\varepsilon_\infty}{4\pi}}\,\omega_p b,$$

and the field is $E=-\sqrt{4\pi/\varepsilon_\infty}\,(\Omega a-\omega_pb)$. Multiply the ion equation by $\sqrt{N/M}$ and the electron equation by $\sqrt{n/m^*}$:

$$\ddot a=-Ta-\Omega(\Omega a-\omega_pb)=-La+\Omega\omega_pb,$$

$$\ddot b=\omega_p(\Omega a-\omega_pb)=\Omega\omega_pa-Pb .$$

For oscillation at frequency $\omega$, each second derivative gives a factor $-x$, so

$$(L-x)a=\Omega\omega_pb,\qquad (P-x)b=\Omega\omega_pa .$$

For $n>0$ neither $a$ nor $b$ can vanish alone. Multiplying the equations and cancelling $ab$ gives

$$(L-x)(P-x)=\Omega^2P=(L-T)P .$$

Here is the fault: $g^2=(L-T)P$ grows in proportion to the density. More electrons raise the plasmon, but they also strengthen its coupling to the ions. For bounded $x$ and large $P$,

$$L-x=(L-T)\frac{P}{P-x}\longrightarrow L-T .$$

The shift does not die away, and the lower branch tends to $x=T$, the TO frequency.

## The correct branches

Expand both sides of the mode equation:

$$LP-(L+P)x+x^2=LP-TP .$$

The terms $LP$ cancel, leaving

$$x^2-(L+P)x+PT=0,$$

$$\boxed{\;\omega_\pm^2=\frac12\left[L+P\pm\sqrt{(L+P)^2-4PT}\,\right]\;}$$

The expression under the root equals $(L-P)^2+4P(L-T)$, which is positive. Both roots are therefore real. Their product $PT$ and sum $L+P$ are positive, so both are positive as well, and the instability has gone.

**Behaviour at every density.** Solving the quadratic for $P$ gives

$$P=\frac{x(L-x)}{T-x}.$$

A positive $P$ requires $0<x<T$ or $x>L$; no mode lies between the TO and LO frequencies. The slope is

$$\frac{dP}{dx}=\frac{(L-2x)(T-x)+x(L-x)}{(T-x)^2}
=\frac{(x-T)^2+T(L-T)}{(T-x)^2}>0 .$$

Both branches therefore rise with density. The lower one starts at zero and approaches $T$ from below; the upper one starts at $L$ and rises without bound.

**High density.** Rearranging the expression for $P$ gives, on the lower branch,

$$T-x_-=\frac{x_-(L-x_-)}{P}.$$

The numerator remains bounded, so the right side vanishes as $P\to\infty$. This proves the limit. Putting $x_-=T$ on the right gives the leading correction:

$$\omega_-^2=T-\frac{T(L-T)}{P}+O(P^{-2}).$$

Since the roots add up to $L+P$, the upper branch obeys $\omega_+^2\to P+L-T$. It is a plasmon, slightly stiffened by the ions.

**Low density.** Now $x_+\to L$. The product of the roots gives

$$\omega_-^2\simeq\frac{PT}{L}=\frac{4\pi ne^2}{\varepsilon_0m^*}.$$

The lower mode is here a slow plasmon. The ions follow its field almost statically, so $\varepsilon_0$ replaces $\varepsilon_\infty$. The TO frequency is thus the high-density limit of this branch, not its value at every density.

## Why the TO frequency appears

Compare the total field with the field $E_{\rm ion}$ that the same ion displacement would produce without conduction electrons. From the first mode equation, $\omega_pb=(L-x)a/\Omega$, so

$$\frac{E}{E_{\rm ion}}=1-\frac{\omega_pb}{\Omega a}
=1-\frac{L-x}{L-T}=\frac{x-T}{L-T}.$$

On the lower branch at high density, inserting the correction found above turns this ratio into $-T/P$, which tends to zero. The electrons cancel the long-range field that had raised the phonon from $\omega_{TO}$ to $\omega_{LO}$. The short-range restoring force remains, and it alone gives $\omega_{TO}$.

The minus sign explains the approach from below. The second mode equation gives the ratio of electronic to ionic polarization, apart from their opposite signs, as

$$\frac{\omega_pb}{\Omega a}=\frac{P}{P-x}.$$

At high density this slightly exceeds one. The electrons overcompensate the ionic field, and the small reversed field pushes the ions further out, which softens the vibration.

The character of the mode can also be followed. The kinetic energy density is $(\dot a^2+\dot b^2)/2$, so the ions' share is $a^2/(a^2+b^2)$. On the lower branch,

$$\frac{b^2}{a^2}=\frac{(L-x_-)^2}{\Omega^2P}=\frac{L-x_-}{P-x_-},$$

where the mode equation replaced $\Omega^2P$. With $x_++x_-=L+P$, the share becomes

$$\frac{a^2}{a^2+b^2}=\frac{P-x_-}{L+P-2x_-}=\frac{x_+-L}{x_+-x_-}.$$

It is one half when $P=L$ and tends to one at high density.

## Numbers

Multiplying all squared frequencies by $\hbar^2$ gives squared energies. The inputs yield $T=1089.0$ and $L=1287.0\ \mathrm{meV^2}$. At $n=10^{18}\ \mathrm{cm^{-3}}$ the plasma energy is $42.3$ meV, with $P=1790.7\ \mathrm{meV^2}$. Hence $L+P=3077.7\ \mathrm{meV^2}$, and

$$\sqrt{(3077.7)^2-4(1790.7)(1089.0)}=1293.0\ \mathrm{meV^2}.$$

Half the difference and half the sum are $x_-=892.3$ and $x_+=2185.4\ \mathrm{meV^2}$. Their square roots give

$$\hbar\omega_-=29.9\ \mathrm{meV},\qquad \hbar\omega_+=46.7\ \mathrm{meV},$$

or angular frequencies of $4.54\times10^{13}$ and $7.10\times10^{13}\ \mathrm{s^{-1}}$. The ions' share in the lower mode is $(2185.4-1287.0)/1293.0=0.69$: it is already mostly a phonon, but still strongly mixed.

| $n$ (cm⁻³) | $\hbar\omega_-$ (meV) | $\hbar\omega_+$ (meV) |
|---|---:|---:|
| $10^{16}$ | 3.9 | 35.9 |
| $10^{17}$ | 12.2 | 36.3 |
| $10^{18}$ | 29.9 | 46.7 |
| $10^{19}$ | 32.8 | 134.6 |
| $10^{20}$ | 33.0 | 423.4 |

At $10^{19}\ \mathrm{cm^{-3}}$ the lower mode lies 0.19 meV below the TO energy; the leading correction predicts 0.18 meV. The tempting solution would have sent this branch to 35.9 meV instead. The lower mode comes within 1% of the TO frequency at $n=6.0\times10^{18}\ \mathrm{cm^{-3}}$.

The closest approach of the branches follows from $\omega_+\omega_-=\omega_p\omega_{TO}$:

$$(\omega_+-\omega_-)^2=L+P-2\omega_p\omega_{TO}
=(\omega_p-\omega_{TO})^2+L-T .$$

The splitting is smallest at $\omega_p=\omega_{TO}$, not at the apparent crossing $\omega_p=\omega_{LO}$. It is then $\sqrt{198.0}=14.1$ meV, at $n=6.1\times10^{17}\ \mathrm{cm^{-3}}$. Equal mixing occurs at the slightly higher density $7.2\times10^{17}\ \mathrm{cm^{-3}}$.

## Energy loss and range of validity

The equations of motion also give the dielectric function. At frequency $\omega$ they yield $w=ZeE/[M(T-x)]$ and $u=eE/(m^*x)$, so that $D=\varepsilon(\omega)E$ with

$$\varepsilon(\omega)=\varepsilon_\infty\left[1+\frac{L-T}{T-x}-\frac Px\right].$$

The condition $\varepsilon=0$ reproduces the relation between $P$ and $x$ found above. A fast electron losing energy to longitudinal modes probes $\mathrm{Im}(-1/\varepsilon)$, which has sharp peaks near these zeros when damping is weak. With a damping of 0.10 meV in both the ionic and electronic terms, the computed peaks at $10^{18}\ \mathrm{cm^{-3}}$ lie at 29.9 and 46.7 meV, in agreement with the modes. This damping is chosen small only to locate the zeros. In real n-type GaAs the electron damping $\hbar e/(m^*\mu)$ is much larger, about 7 meV for a mobility $\mu$ near $2400\ \mathrm{cm^2/(V\,s)}$; with that value, and 0.3 meV for the ions, the peaks are broad and lie about 0.2 meV lower. The low-density plasmon is especially vulnerable to damping, because its frequency is small. At high density the lower peak becomes very faint, since that mode carries almost no field: at $10^{19}\ \mathrm{cm^{-3}}$ with 0.10 meV damping it is several thousand times lower than the upper peak.

The neglect of electron velocities also sets a limit. An electron with velocity $\mathbf v$ feels the wave at frequency $\omega-\mathbf q\cdot\mathbf v$. For a degenerate gas with Fermi velocity $v_F$, and $q$ much smaller than the Fermi wave number, the factor $1/\omega^2$ in the electron term becomes

$$\left\langle\frac1{(\omega-\mathbf q\cdot\mathbf v)^2}\right\rangle
\simeq\frac1{\omega^2}\left[1+\frac{3\langle(\mathbf q\cdot\mathbf v)^2\rangle}{\omega^2}\right]
=\frac1{\omega^2}\left[1+\frac35\frac{q^2v_F^2}{\omega^2}\right].$$

The linear term averages to zero, and a uniformly filled Fermi sphere has $\langle v_x^2\rangle=v_F^2/5$. At $qv_F/\omega=0.1$ the electron term changes by 0.6%. (At room temperature the gas at $10^{16}$ and $10^{17}\ \mathrm{cm^{-3}}$ is not degenerate, and the thermal velocity takes the place of $v_F$.) For this neglect to be justified in the lower mode at $10^{19}\ \mathrm{cm^{-3}}$, $q$ must be well below $\omega_-/v_F=4.5\times10^5\ \mathrm{cm^{-1}}$. At high density $\omega_-$ has levelled off while $v_F$ still grows, so this range shrinks as more electrons are added. The limit derived here takes $q\to0$ first and $n\to\infty$ afterwards. If instead $q$ is held fixed while $n$ grows, the electrons eventually become fast enough to screen the ions almost statically. The phonon then still tends to the TO frequency, but from above, because static screening reduces the ionic field without reversing it.

Finally, the parabolic band gives a Fermi energy of 0.24 eV at $10^{19}\ \mathrm{cm^{-3}}$ and 1.1 eV at $10^{20}\ \mathrm{cm^{-3}}$. The latter is comparable with the band gap of GaAs, roughly 1.4 eV, so a single parabolic band is no longer credible there. The single-valley picture fails sooner still: the L valleys lie only about 0.3 eV above the band minimum, and the Fermi level reaches them near $2\times10^{19}\ \mathrm{cm^{-3}}$. The last row of the table illustrates the model's limit; it is not a prediction for a real sample. Even at $10^{19}\ \mathrm{cm^{-3}}$ the upper mode should be read with care: the electron mass in GaAs grows with energy, and a simple two-band estimate of this effect lowers that mode by about a tenth. The lower mode, already close to the TO frequency, changes by less than 1%. At $10^{18}\ \mathrm{cm^{-3}}$ the same estimate lowers the upper mode by 1 to 2 meV and the lower mode by about 0.3 to 0.6 meV, the larger shifts at room temperature, so the last digit of 29.9 and 46.7 meV belongs to the model only. Further values are given in the numerical output below.

## Numbers as computed

```
INPUTS (rounded model values)
TO phonon energy = 33.0 meV
eps_inf = 11.0, eps_static = 13.0 (no unit)
band mass / electron mass = 0.07
LO phonon energy = 35.875 meV
T = 1089.0 meV^2, L = 1287.0 meV^2, L-T = 198.0 meV^2
MODES: n in cm^-3; energies in meV; share and field no unit
n, plasma, lower, upper, lower phonon share, lower field ratio
1e+16, 4.232, 3.888, 35.914, 0.0022, -5.4236
1e+17, 13.382, 12.163, 36.306, 0.0266, -4.7528
1e+18, 42.317, 29.872, 46.748, 0.6948, -0.9933
1e+19, 133.817, 32.808, 134.602, 0.9876, -0.0640
1e+20, 423.167, 32.982, 423.402, 0.9989, -0.0061
QUADRATIC at n = 1e18 cm^-3
P = 1790.7 meV^2, L+P = 3077.7 meV^2
square root = 1293.0 meV^2
lower x = 892.3 meV^2, upper x = 2185.4 meV^2
lower angular frequency = 4.538e+13 s^-1
upper angular frequency = 7.102e+13 s^-1
loss peaks = 29.872, 46.748 meV
damping in loss spectrum = 0.10 meV
HIGH-DENSITY FORMULA for lower mode
n = 1e+19 cm^-3: estimate = 32.817 meV, numerical = 32.808 meV
n = 1e+20 cm^-3: estimate = 32.982 meV, numerical = 32.982 meV
SPECIAL DENSITIES
equal mixing: n = 7.187e+17 cm^-3
smallest splitting: n = 6.081e+17 cm^-3
smallest splitting = 14.071 meV
lower mode 1% below TO: n = 6.042e+18 cm^-3
lower mode there = 32.670 meV
RANGE OF THE MODEL
n = 1e+18 cm^-3: Fermi energy = 0.052 eV, omega_lower/v_F = 8.87e+05 cm^-1
n = 1e+19 cm^-3: Fermi energy = 0.242 eV, omega_lower/v_F = 4.52e+05 cm^-1
n = 1e+20 cm^-3: Fermi energy = 1.122 eV, omega_lower/v_F = 2.11e+05 cm^-1
electron-term change at q v_F/omega = 0.1: 0.60 percent
```
